OPTICAL-PHONON AND INTERVALLEY SCATTERING OF HOLES IN A MIRROR-SYMMETRIC MONOLAYER

STATEMENT

Hole energy E is counted from the valence-band top, positive into the band. A phonon mode of energy ħω scatters a hole into g_f equivalent valleys, whose branches start at hole energy ΔE and have effective mass m_f. With a constant (zero-order) coupling D0, the total scattering rate is

1/τ = [g_f m_f D0² / (2ħ²ρω)] × { N θ(E + ħω − ΔE) + (N + 1) θ(E − ħω − ΔE) }.   (1)

Here ρ is the mass per area, N = 1/[exp(ħω/k_BT) − 1], and θ(x) is 1 for x > 0 and 0 for x < 0. The first term is absorption, the second emission.

If the phonon is even under reflection in the layer plane, it conserves the spin label of the hole branch. For a hole in the top branch of valley K, where the two spin branches are split by 2λ:

• within valley K: g_f = 1 and ΔE = 0;
• from K to K': g_f = 1 and ΔE = 2λ.

The K–K' rate due to such a mode therefore vanishes for E < 2λ − ħω. Absorption opens at E = 2λ − ħω, emission at E = 2λ + ħω.

PREMISES

(a) The monolayer has area A, the mirror plane z = 0 and time-reversal symmetry. Its hole valleys lie at K and K' = −K. Each has two non-degenerate, isotropic parabolic branches, split by 2λ > ħω.

(b) The phonons are harmonic, in thermal equilibrium, and have one frequency ω over the wave vectors involved.

(c) The coupling is linear in the displacement, and its matrix element has the constant modulus D0 wherever symmetry permits it. Fermi's golden rule applies, and the final hole states are unoccupied.

(d) The dominant orbital part of the valence states is even under the mirror.

PROOF OF THE RATE

Step 1: the phonon coordinate. Let the unit cell have mass M_c and area A_c, so that ρ = M_c/A_c. Atom s, of mass M_s, in the cell at R is displaced by

u_s(R) = √(M_c/M_s) Σ_q e_s(q) Q_q exp(iq·R), with Σ_s |e_s|² = 1.

The factor √(M_c/M_s) cancels the atomic masses in the kinetic energy, and the sum over cells gives (ρA/2) Σ_q Q̇_q Q̇_−q. The momentum conjugate to Q_q is thus P_q = ρA Q̇_−q. Write

Q_q = ℓ (b_q + b†_−q), Q̇_q = −iωℓ (b_q − b†_−q).

With [b_q, b†_q] = 1 this gives [Q_q, P_q] = 2iωρAℓ². Setting it equal to iħ yields

ℓ² = ħ/(2ρAω).   (2)

Step 2: the squared matrix element. The coupling is H' = Σ_q Q_q V_q, where V_q has electronic matrix elements of modulus D0 between states whose wave vectors differ by q, up to a reciprocal-lattice vector. A hole going from k to k' is an electron going from k' to k, so the same modulus serves for holes. Removing a phonon from a mode with n quanta gives the factor n, and adding one gives n + 1. Their thermal averages are N and N + 1. Hence

|M|² = [ħD0²/(2ρAω)] × N for absorption, or × (N + 1) for emission.   (3)

Step 3: energy conservation. The energy of a hole is minus that of the missing electron. When the electron goes from −E_f to −E and absorbs a phonon, −E_f + ħω = −E, so E_f = E + ħω. Emission gives E_f = E − ħω.

Step 4: the final states. Let κ be the wave vector measured from the valley centre, so that E_f = ΔE + ħ²κ²/(2m_f). One branch in one valley has Aκ²/(4π) states inside the circle of radius κ. Inserting κ² = 2m_f(E_f − ΔE)/ħ² and differentiating with respect to E_f gives the density of states

A m_f/(2πħ²) for E_f > ΔE, and zero for E_f < ΔE.   (4)

No factor 2 for spin appears, because each branch is non-degenerate.

Step 5: assembly. The golden rule multiplies 2π/ħ, the squared element (3) and g_f times the density (4):

(2π/ħ) × [ħD0²/(2ρAω)] × g_f A m_f/(2πħ²) = g_f m_f D0²/(2ħ²ρω).

The area cancels. Adding absorption and emission, each with its occupation factor and its step function, gives (1).

PROOF OF THE SELECTION RULE

Step 6: the mirror label. Reflection in z = 0 leaves every in-plane wave vector unchanged, so each non-degenerate Bloch state is an eigenstate of the mirror operator 𝓜. Reflection is inversion followed by a half turn about z. On spin it acts as −iσ_z, and on an orbital as its parity p = ±1. A component with spin s = ±1 thus has the eigenvalue η = −ips.

Spin-orbit coupling may mix an even orbital with spin up and an odd orbital with spin down, since both have η = −i. By premise (d) the dominant part has p = +1, so η = −i labels the "up" branch and η = +i the "down" branch. This label is what is conserved; it coincides with s_z when the odd admixture is absent.

Step 7: even phonons. For an even mode, 𝓜†V𝓜 = V. Between mirror eigenstates i and f,

⟨f|V|i⟩ = ⟨f|𝓜†V𝓜|i⟩ = η_f* η_i ⟨f|V|i⟩.

For opposite labels η_f* η_i = −1, so the element equals its own negative and vanishes.

Step 8: the two valleys. Time reversal maps K to K' at equal energy. It commutes with 𝓜 and is antiunitary, so it turns η into η*. The top branches at K and K' therefore carry opposite labels. A hole leaving the top branch at K with its label conserved can enter the top branch at K, with ΔE = 0, or the lower branch at K', with ΔE = 2λ. Inserting these offsets in (1) gives the stated thresholds. ∎

THE HOMOPOLAR MODE OF MoSe2

In the zone-centre A1' mode the Mo atom rests, and the two Se planes move oppositely along z. Reflection exchanges the planes and reverses z, which restores the pattern: the mode is even. Its wave vectors near zero connect states within one valley. Transfer from K to K' needs a mode near the zone corner, with its own energy ħω_K and coupling D_K.

For the A1' mode each Se atom moves by √[M_c/(2M_Se)] Q when the normal coordinate is Q. The band-edge shift per Se displacement is therefore

D_Se = D0 √(2M_Se/M_c).

Since D_Se²/(2M_Se/A_c) = D0²/ρ, the rate is the same in either convention if coupling and mass density are changed together.

NUMERICAL ILLUSTRATION

Take a model MoSe2 monolayer at 300 K with the in-plane lattice constant of the bulk 2H crystal, a = 3.289 Å (300 K, listed by arXiv:1605.07067). With atomic masses of 95.95 amu for Mo and 78.971 amu for Se, and A_c = (√3/2)a², the mass density is ρ = 4.50 × 10⁻⁶ kg/m².

The other parameters are assumed:

• hole mass m_f = 0.6 electron masses, and splitting 2λ = 180 meV;
• A1' mode: ħω = 30 meV and D0 = 5 eV/Å, equivalent to D_Se = 3.94 eV/Å;
• a mirror-even zone-corner mode: ħω_K = 25 meV and D_K = 2 eV/Å.

The occupations are N = 0.456 for the A1' mode and N_K = 0.613 for the corner mode. The prefactors in (1) are 7.69 ps⁻¹ and 1.48 ps⁻¹, respectively.

A hole at E = 20 meV in the top branch of valley K can absorb an A1' phonon but cannot emit one, because E < ħω. Its intravalley rate is 3.51 ps⁻¹. The corner mode contributes nothing, since E + ħω_K < 2λ.

At E = 170 meV both A1' processes are open within the top branch, with a combined rate of 14.7 ps⁻¹. Absorption of an A1' phonon would also supply enough energy to reach the lower branch of the same valley, but the opposite mirror labels forbid it. Transfer to K' is now open by absorption, because E exceeds the threshold 2λ − ħω_K = 155 meV. Its rate is 0.906 ps⁻¹, and emission into K' remains closed. The two modes together give the model hole a scattering rate of 15.6 ps⁻¹, or a mean time of 64.1 fs between scattering events.